# Why electromigration stress builds far more slowly than vacancies diffuse: test program

```python
"""
Result under test: in a confined metal line whose vacancies stay in local
equilibrium with sources and sinks, stress diffuses with
    kappa / Dv = eta / (1 + eta),   eta = X * B * Omega / (k T),
for vacancies of full atomic volume (f = 1). With relaxed vacancies the
denominator is 1 + f**2 * eta. For any f the ratio is eta itself when eta << 1.
X     mobile vacancies per lattice site of the whole line (equilibrium)
Dv    vacancy diffusivity;  B  confinement modulus;  Omega  atomic volume
f     volume of a relaxed vacancy divided by Omega
F     electron-wind force on an atom, towards +x (cathode at x = 0)
The simulation knows only vacancy transport, annihilation and elasticity.
Its variables: w = X(x,t)/X - 1,  p = Omega*stress/(k T),  x in units of L,
time in units of L^2/Dv.
"""
import numpy as np
from scipy.constants import e, k as k_B
from scipy.integrate import solve_ivp
from scipy.special import gammaln


# ---------- equilibrium vacancy fraction from an explicit state sum ----------
def vacancy_fraction(formation_over_kT, stress_work_over_kT, atoms=2000):
    n = np.arange(0, 601)
    log_weight = (gammaln(atoms + n + 1) - gammaln(n + 1) - gammaln(atoms + 1)
                  - n * (formation_over_kT - stress_work_over_kT))
    weight = np.exp(log_weight - log_weight.max())
    mean_n = np.sum(n * weight) / np.sum(weight)
    return mean_n / (atoms + mean_n)


for work in (-0.5, 0.2, 0.5):
    ratio = vacancy_fraction(4.0, work) / vacancy_fraction(4.0, 0.0)
    assert abs(ratio / np.exp(work) - 1) < 1e-3


# ---------- one Fourier mode of the coupled equations, Dv*q^2 = 1 ----------
def slow_rate(path_share, path_fraction_times_beta, f, sink_time):
    """Slowest decay rate; unknowns: path vacancy excess u, annihilated A."""
    a, h = path_share, path_fraction_times_beta
    strain = np.array([(1 - f) * a, 1.0])          # stress/B from (u, A)
    excess = np.array([1.0, 0.0])
    annihilation = (excess - f * h * strain) / sink_time
    transport = -(excess + (1 - f) * h * strain)
    matrix = np.array([transport - annihilation, a * annihilation])
    return np.min(np.abs(np.linalg.eigvals(matrix)))


for a, h, f in ((1.0, 0.5, 1.0), (1.0, 2.0, 0.7), (0.01, 50.0, 0.7),
                (0.01, 0.1, 1.0), (0.01, 0.1, 0.7)):
    eta_mode = a * h
    predicted = eta_mode / (1 + f**2 * eta_mode)
    assert abs(slow_rate(a, h, f, 1e-6) / predicted - 1) < 1e-3
for sink_time in (0.1, 2.0, 10.0):                 # sinks that lag behind
    predicted = 1e-4 / (1 + sink_time)
    assert abs(slow_rate(0.01, 0.01, 1.0, sink_time) / predicted - 1) < 2e-3


# ---------- nonlinear simulation of a blocked line ----------
cells = 80
dx = 1.0 / cells
x = (np.arange(cells) + 0.5) * dx
gradient = (np.eye(cells, k=1) - np.eye(cells))[:-1] / dx
face_mean = 0.5 * (np.eye(cells, k=1) + np.eye(cells))[:-1]


def simulate(eta, drive, sink_rate, times):
    """drive = F L/(k T); sink_rate in Dv/L^2; returns w and p at times."""
    transport = -gradient.T @ (gradient + drive * face_mean)
    source = -gradient.T @ (drive * np.ones(cells - 1))
    identity = np.eye(cells)

    def rhs(t, y):
        w, p = y[:cells], y[cells:]
        lost = sink_rate * (w - np.expm1(p))
        return np.concatenate([transport @ w + source - lost, eta * lost])

    def jacobian(t, y):
        boltzmann = sink_rate * np.diag(np.exp(y[cells:]))
        return np.block([[transport - sink_rate * identity, boltzmann],
                         [eta * sink_rate * identity, -eta * boltzmann]])

    run = solve_ivp(rhs, (0, times[-1]), np.zeros(2 * cells), method="BDF",
                    t_eval=times, jac=jacobian, rtol=1e-6, atol=1e-7 * drive)
    assert run.success
    return run.y[:cells].T, run.y[cells:].T


def series_solution(position, reduced_time):
    """p/drive of the linear stress equation; reduced_time = kappa t/L^2."""
    n = np.arange(1, 400, 2)
    modes = np.cos(np.pi * np.outer(np.atleast_1d(position), n)) / n**2
    decay = np.exp(-(n * np.pi)**2 * reduced_time)
    return 0.5 - np.atleast_1d(position) - 4 / np.pi**2 * modes @ decay


# ---------- example: capped copper line, rough typical values ----------
temperature, use_temperature = 573.0, 378.0        # K
omega = 0.0118e-27                                 # m^3
modulus = 30e9                                     # Pa
length, thickness, grain = 50e-6, 100e-9, 100e-9   # m
path_width = 0.5e-9                                # m
formation, migration = 0.5, 0.4                    # eV, in the cap interface
prefactor = 5e-7                                   # m^2/s
charge_number, resistivity, current = 1.0, 4e-8, 1e10   # -, ohm m, A/m^2
share = path_width / thickness


def line_at(T):
    kT = k_B * T
    path_fraction = np.exp(-formation * e / kT)
    X = share * path_fraction
    Dv = prefactor * np.exp(-migration * e / kT)
    eta = X * modulus * omega / kT
    return kT, path_fraction, X, Dv, eta, Dv * eta / (1 + eta)


kT, path_fraction, X, Dv, eta, kappa = line_at(temperature)
force = charge_number * e * resistivity * current
drive = force * length / kT
vacancy_time = length**2 / (np.pi**2 * Dv)
stress_time = length**2 / (np.pi**2 * kappa)
final_stress = force * length / (2 * omega)
sink_time = grain**2 / (np.pi**2 * Dv)
sink_rate = length**2 / (Dv * sink_time)
sink_lag = Dv * sink_time * (np.pi / length)**2

# weak drive: simulation against the stress diffusion equation
reduced_times = np.array([0.03, 0.1, 0.3])
worst = 0.0
for eta_test in (eta, 0.5):
    ratio = eta_test / (1 + eta_test)
    w_run, p_run = simulate(eta_test, 1e-3, sink_rate, reduced_times / ratio)
    for p_now, s in zip(p_run, reduced_times):
        error = np.max(np.abs(p_now / 1e-3 - series_solution(x, s))) / 0.5
        worst = max(worst, error)
assert worst < 5e-3

# the example's own drive: nonlinearity and number of vacancy loads
reduced_times = np.array([1 / np.pi**2, 1.0])
w_run, p_run = simulate(eta, drive, sink_rate,
                        reduced_times * (1 + eta) / eta)
to_stress = kT / omega
stress_nonlinear = (p_run[0][0] + drive * dx / 2) * to_stress
stress_linear = series_solution(0.0, reduced_times[0])[0] * drive * to_stress
loads_simulated = np.mean(p_run[1][:cells // 2]) / eta
loads = force * length / (4 * omega * modulus * X)
assert abs(loads_simulated / loads - 1) < 2e-3
assert np.max(np.abs(w_run[1] - np.expm1(p_run[1]))) < 1e-4
transit = length * kT / (2 * Dv * force)

# no sinks: vacancies settle quickly, at a small excess
w_free, p_free = simulate(eta, drive, 0.0, np.array([5 / np.pi**2, 2.0]))
free_profile = drive * np.exp(-drive * x) / (1 - np.exp(-drive)) - 1
assert np.max(np.abs(w_free[1] - free_profile)) < 1e-3
assert np.max(np.abs(w_free[0] - free_profile)) < 0.02 * drive
free_excess = drive / (1 - np.exp(-drive)) - 1
relaxed_volume = 0.7
free_stress = modulus * (1 - relaxed_volume) * X * free_excess

# sizes of neglected effects
energy_factor = np.exp(0.1 * e / kT)
boundary_share = (path_width / grain) / share / energy_factor
lattice_share = 2e-5 * np.exp(-2.1 * e / kT) / (Dv * X)
stiff_factor = 140e9 / modulus
use = line_at(use_temperature)
use_time = length**2 / (np.pi**2 * use[5])
assert eta < 1e-3 and sink_lag < 1e-3 and lattice_share < 1e-3


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Test temperature", temperature, "K")
show("Atomic volume", omega * 1e27, "nm^3")
show("Confinement modulus B", modulus / 1e9, "GPa")
show("Line length", length * 1e6, "um")
show("Line thickness", thickness * 1e9, "nm")
show("Interface path width", path_width * 1e9, "nm")
show("Grain size (sink spacing)", grain * 1e9, "nm")
show("Vacancy formation energy in path", formation, "eV")
show("Vacancy migration energy in path", migration, "eV")
show("Prefactor of Dv", prefactor * 1e4, "cm^2/s")
show("Effective charge number", charge_number)
show("Resistivity", resistivity * 1e8, "uohm cm")
show("Current density", current / 1e10, "MA/cm^2")
show("kT", kT / e, "eV")
show("Share of sites in path", share)
show("Vacancy fraction inside path", path_fraction)
show("Vacancy fraction X of whole line", X)
show("B Omega/kT", modulus * omega / kT)
show("eta = X B Omega/kT", eta)
show("Dv", Dv * 1e4, "cm^2/s")
show("kappa", kappa * 1e4, "cm^2/s")
show("Vacancy time L^2/(pi^2 Dv)", vacancy_time, "s")
show("Stress time L^2/(pi^2 kappa)", stress_time, "s")
show("Stress time, converted", stress_time / 3600, "h")
show("F L/kT", drive)
show("Final cathode stress", final_stress / 1e6, "MPa")
show("Annihilated per site at cathode, final", final_stress / modulus)
show("Vacancy loads for cathode half, formula", loads, "", 4)
show("Vacancy loads for cathode half, simulated", loads_simulated, "", 4)
show("Drift time through half the line", transit, "s")
show("Loads times drift time", loads * transit, "s")
show("Worst simulation-series gap / final end stress", worst, "", 2)
show("Cathode stress at stress time, linear", stress_linear / 1e6, "MPa", 4)
show("Same, nonlinear simulation", stress_nonlinear / 1e6, "MPa", 4)
show("No sinks: relative vacancy excess at cathode", free_excess)
show("Relaxed vacancy volume / Omega (rough)", relaxed_volume)
show("No sinks: cathode stress from relaxation", free_stress, "Pa", 2)
show("Sink time", sink_time, "s", 2)
show("Sink lag Dv q^2 tau of slowest mode", sink_lag, "", 2)
show("Factor in kappa for 0.1 eV in activation energy", energy_factor)
show("Grain-boundary/cap flux if 0.1 eV higher", boundary_share, "", 2)
show("Lattice/cap flux (2.1 eV, 0.2 cm^2/s, rough)", lattice_share, "", 2)
show("Factor in kappa for rigid confinement, 140 GPa", stiff_factor, "", 2)
show("Temperature of use", use_temperature, "K")
show("eta at temperature of use", use[4])
show("Stress time at temperature of use", use_time / 3.15576e7, "years")
print("all assertions hold")
```

Running it gives:

```
Test temperature: 573 K
Atomic volume: 0.0118 nm^3
Confinement modulus B: 30 GPa
Line length: 50 um
Line thickness: 100 nm
Interface path width: 0.5 nm
Grain size (sink spacing): 100 nm
Vacancy formation energy in path: 0.5 eV
Vacancy migration energy in path: 0.4 eV
Prefactor of Dv: 0.005 cm^2/s
Effective charge number: 1
Resistivity: 4 uohm cm
Current density: 1 MA/cm^2
kT: 0.0494 eV
Share of sites in path: 0.005
Vacancy fraction inside path: 4e-05
Vacancy fraction X of whole line: 2e-07
B Omega/kT: 44.7
eta = X B Omega/kT: 8.95e-06
Dv: 1.52e-06 cm^2/s
kappa: 1.36e-11 cm^2/s
Vacancy time L^2/(pi^2 Dv): 1.67 s
Stress time L^2/(pi^2 kappa): 1.87e+05 s
Stress time, converted: 51.8 h
F L/kT: 0.405
Final cathode stress: 136 MPa
Annihilated per site at cathode, final: 0.00453
Vacancy loads for cathode half, formula: 1.131e+04
Vacancy loads for cathode half, simulated: 1.131e+04
Drift time through half the line: 20.4 s
Loads times drift time: 2.3e+05 s
Worst simulation-series gap / final end stress: 3.7e-05
Cathode stress at stress time, linear: 95.29 MPa
Same, nonlinear simulation: 96.17 MPa
No sinks: relative vacancy excess at cathode: 0.216
Relaxed vacancy volume / Omega (rough): 0.7
No sinks: cathode stress from relaxation: 3.9e+02 Pa
Sink time: 6.7e-06 s
Sink lag Dv q^2 tau of slowest mode: 4e-06
Factor in kappa for 0.1 eV in activation energy: 7.58
Grain-boundary/cap flux if 0.1 eV higher: 0.13
Lattice/cap flux (2.1 eV, 0.2 cm^2/s, rough): 2.2e-07
Factor in kappa for rigid confinement, 140 GPa: 4.7
Temperature of use: 378 K
eta at temperature of use: 7.31e-08
Stress time at temperature of use: 47.3 years
all assertions hold
```
